# The variational cluster grand potential from Q-matrix poles

In the variational cluster approximation at zero temperature, the grand potential needs no frequency integral. Per cluster it is

$$
\Omega=\Omega'+\sum_\sigma\left[\frac1{N_k}\sum_{\mathbf k,m}\min(\omega_m(\mathbf k),0)-\sum_m\min(\omega'_m,0)\right]. \tag{1}
$$

Here $\Omega'$ is the cluster's ground-state value of $E-\mu N$. The $\omega'_m$ are the poles of the cluster Green function, and $\omega_m(\mathbf k)$ are the eigenvalues of

$$
M(\mathbf k)=\Lambda+Q^\dagger V(\mathbf k)Q . \tag{2}
$$

The diagonal matrix $\Lambda$ holds the cluster poles, $Q$ holds their amplitudes, and $V(\mathbf k)$ is the lattice one-body matrix minus that of the cluster. Spin labels on $\Lambda$, $Q$, $V$ and the poles are suppressed. One-body matrices include $-\mu$, and $\hbar=1$. The hopping $t$ is the energy unit.

Equation (1) evaluates the approximation without frequency error. It does not make the approximation exact: the lattice still borrows its self-energy from a small cluster.

## One site by hand

Take a single Hubbard site as the cluster, with $\mu=U/2$ and $U>0$. The empty and doubly occupied states have $E-\mu N=0$, and the two singly occupied states have $-U/2$. This ground state is a doublet, so we take the limit $T\to0$, in which both spin states carry weight one half. The entropy term $-T\ln2$ vanishes, and $\Omega'=-U/2$.

An electron of given spin can be removed from one member of the doublet, giving a pole at $-U/2$, or added to the other, giving a pole at $+U/2$:

$$
G'(z)=\frac{1/2}{z+U/2}+\frac{1/2}{z-U/2}=\frac{z}{z^2-U^2/4}.
$$

In matrix form,

$$
\Lambda=\begin{pmatrix}-U/2&0\\0&U/2\end{pmatrix},\qquad
Q=\frac1{\sqrt2}(1,\;1).
$$

Now join the sites into a lattice with band energy $v=\varepsilon_{\mathbf k}$, whose average over the zone is zero. The one-site cluster has no hopping, so $V=v$, and (2) becomes

$$
M=\begin{pmatrix}-U/2+v/2&v/2\\v/2&U/2+v/2\end{pmatrix}.
$$

Its characteristic polynomial is

$$
\left(z-\frac v2\right)^2-\frac{U^2}{4}-\frac{v^2}{4}=z^2-vz-\frac{U^2}{4},
$$

so that

$$
\omega_\pm=\frac{v\pm\sqrt{v^2+U^2}}2 .
$$

The same poles follow from $1/G=1/G'-v$, because

$$
1-vG'(z)=\frac{z^2-vz-U^2/4}{z^2-U^2/4}.
$$

Its numerator vanishes at the lattice poles and its denominator at the cluster poles. This ratio is what makes the method work.

The product $\omega_+\omega_-=-U^2/4$ is negative, so one lattice pole is occupied at every $\mathbf k$. The correction per spin is $\omega_--(-U/2)$. Adding both spins and averaging, with $\langle v\rangle=0$,

$$
\Omega=-\frac U2+\left\langle v-\sqrt{v^2+U^2}+U\right\rangle
=\frac U2-\left\langle\sqrt{\varepsilon_{\mathbf k}^2+U^2}\right\rangle .
$$

Two limits show what this contains. As $U\to0$ it becomes $-\langle|\varepsilon_{\mathbf k}|\rangle$. This is the free result, since $2\min(\varepsilon,0)=\varepsilon-|\varepsilon|$ and $\langle\varepsilon\rangle=0$.

For large $U$, expanding the root gives $-U/2-\langle\varepsilon^2\rangle/(2U)$. With $z_n$ neighbours per site, $\langle\varepsilon^2\rangle=z_nt^2$, so the correction is $-z_nt^2/(2U)$. This can be compared with superexchange. A bond singlet has energy $U/2-\sqrt{U^2/4+4t^2}\simeq-4t^2/U$ and the three triplets have energy zero, so uncorrelated spins average to $-t^2/U$ per bond. With $z_n/2$ bonds per site the result is the same. The one-site cluster therefore includes virtual hopping but misses the energy gained by correlating neighbouring spins. A larger cluster treats some of those correlations explicitly.

## The functional for a general cluster

Let each cluster have $L$ sites and a nondegenerate ground state, with no pole at zero energy. The starting point is the Luttinger–Ward form of the grand potential, written as a functional of the self-energy:

$$
\Omega[\Sigma]=F[\Sigma]+\operatorname{Tr}\ln\!\left[-(G_0^{-1}-\Sigma)^{-1}\right].
$$

$\operatorname{Tr}$ includes the frequency sum with the factor $e^{i\omega0^+}$. The functional $F$ depends on the interaction but not on the one-body terms, and $\delta F/\delta\Sigma=-G$. The second term varies by $+(G_0^{-1}-\Sigma)^{-1}\delta\Sigma$. The total is therefore stationary when Dyson's equation holds.

The lattice and the set of disconnected clusters have the same local interaction, hence the same $F$. The approximation restricts $\Sigma$ to cluster self-energies. Evaluating the functional for both systems at the same $\Sigma$ and subtracting removes $F$. The two Green functions obey

$$
G'^{-1}=z-T'-\Sigma,\qquad G^{-1}=z-T(\mathbf k)-\Sigma=G'^{-1}-V(\mathbf k),
$$

with $V=T-T'$. Since $\operatorname{tr}\ln(-G)-\operatorname{tr}\ln(-G')=-\ln\det(G^{-1}G')$, the difference per cluster is

$$
\Omega=\Omega'-\sum_\sigma\frac1{N_k}\sum_{\mathbf k}\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,e^{i\omega0^+}\ln D_{\mathbf k}(i\omega), \tag{3}
$$

where $D_{\mathbf k}(z)=\det[1-V(\mathbf k)G'(z)]$.

Any one-body field added to the cluster is contained in $T'$ and is subtracted again in $V$. It changes the trial self-energy, not the lattice Hamiltonian. The fields are chosen to make $\Omega$ stationary. Stationarity alone does not guarantee that the resulting value is an upper bound on the true grand potential.

## Amplitudes and the determinant

The Lehmann representation is $G'(z)=Q(z-\Lambda)^{-1}Q^\dagger$. Its columns come in two kinds:

- Addition: $Q_{in}=\langle0|c_i|n,N+1\rangle$, with pole $E_n-E_0$.
- Removal: $Q_{in}=\langle n,N-1|c_i|0\rangle$, with pole $E_0-E_n$.

Energies here include $-\mu N$. Summing over complete intermediate states gives

$$
(QQ^\dagger)_{ij}=\langle0|c_ic_j^\dagger+c_j^\dagger c_i|0\rangle=\delta_{ij}.
$$

A zero column of $Q$ leaves its pole uncoupled in (2). That pole then appears in both sums of (1) and cancels, so it can be dropped.

For an $L\times M$ matrix $A$ and an $M\times L$ matrix $B$, eliminating either block of $\begin{pmatrix}1&A\\B&1\end{pmatrix}$ gives $\det(1-AB)=\det(1-BA)$. Set $A=VQ(z-\Lambda)^{-1}$ and $B=Q^\dagger$:

$$
D_{\mathbf k}(z)=\det\!\left[1-Q^\dagger VQ(z-\Lambda)^{-1}\right]
=\frac{\det(z-\Lambda-Q^\dagger VQ)}{\det(z-\Lambda)}
=\prod_{m=1}^{M}\frac{z-\omega_m}{z-\omega'_m}. \tag{4}
$$

This is the ratio found for one site. The zeros of $G'$, which would enter if the two logarithms in the functional were treated separately, are not needed. The trace of (2) supplies a sum rule:

$$
\sum_m\omega_m-\sum_m\omega'_m=\operatorname{tr}(Q^\dagger VQ)=\operatorname{tr}(VQQ^\dagger)=\operatorname{tr}V. \tag{5}
$$

If a truncated pole list violates $QQ^\dagger=1$, the last equality is no longer guaranteed. It can still hold by symmetry, as it does for the half-filled insulator below when the poles are cut off symmetrically about zero energy, so (5) alone does not show that a pole list is complete.

## The frequency integral

All poles are real, so $D(-i\omega)=D(i\omega)^*$. Thus $\ln|D|$ is even in $\omega$ and $\arg D$ is odd. By (4), $\ln D=\sum_m[\ln(\omega_m-i\omega)-\ln(\omega'_m-i\omega)]$. With each term on its principal branch, the sum vanishes at both ends of the axis. A negative pole makes its phase jump by $2\pi$ at $\omega=0$, so $\arg D$ jumps there when the numbers of negative lattice and cluster poles differ; it stays odd and bounded. Since $G'\simeq1/(i\omega)$ at high frequency,

$$
\ln D(i\omega)\simeq-\frac{\operatorname{tr}V}{i\omega}=\frac{i\operatorname{tr}V}{\omega}.
$$

The phase decays too slowly to be discarded before the convergence factor has acted. With $e^{i\omega\eta}$ and $\eta\to0^+$, its contribution to (3) is

$$
-\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,(i\sin\omega\eta)(i\arg D)
=\frac1\pi\int_0^\infty d\omega\,\sin(\omega\eta)\arg D
\;\longrightarrow\;\frac{\operatorname{tr}V}{\pi}\int_0^\infty\frac{\sin u}{u}\,du=\frac{\operatorname{tr}V}2 .
$$

Any finite frequency range drops out as $\eta\to0$, so the $1/\omega$ tail alone survives. The correction for one spin and one $\mathbf k$ is therefore

$$
\Delta=-\frac1\pi\int_0^\infty d\omega\,\ln|D(i\omega)|+\frac{\operatorname{tr}V}{2}. \tag{6}
$$

This is the formula to use for numerical integration. To do the integral analytically, define

$$
I(a,b)=\int_0^\infty\frac12\ln\frac{\omega^2+a^2}{\omega^2+b^2}\,d\omega .
$$

For $a>0$, $\partial I/\partial a=\int_0^\infty a\,d\omega/(\omega^2+a^2)=\pi/2$, and $I(b,b)=0$. Hence $I=\pi(|a|-|b|)/2$ for either sign of $a$ and $b$. Inserting (4) and (5) into (6),

$$
\Delta=-\frac12\sum_m\left(|\omega_m|-|\omega'_m|\right)+\frac12\sum_m(\omega_m-\omega'_m)
=\sum_m\left[\min(\omega_m,0)-\min(\omega'_m,0)\right],
$$

because $(x-|x|)/2=\min(x,0)$. This proves (1).

## How fast the numerical integral converges

Map the half-line to $-1<x<1$ by $\omega=s(1+x)/(1-x)$ and use $n$ Gauss–Legendre nodes. The scale $s$ is free. A pole at distance $\varepsilon$ from zero energy makes the logarithm singular at $\omega=\pm i\varepsilon$, that is, at $y=(\pm i\varepsilon-s)/(\pm i\varepsilon+s)$.

Consider first the integrand $1/(y-x)$. The polynomial in $x$

$$
\frac{1}{y-x}\left[1-\frac{P_n(x)}{P_n(y)}\right]
$$

has degree $n-1$ and agrees with $1/(y-x)$ at the nodes, where $P_n=0$. The rule integrates it exactly, so the error is

$$
\int_{-1}^1\frac{P_n(x)}{P_n(y)(y-x)}dx=\frac{2Q_n(y)}{P_n(y)},
$$

where $Q_n(y)$ is the Legendre function of the second kind, not the amplitude matrix. Put $y=\cosh u$. After a factor $(\sinh u)^{-1/2}$ is removed, the large-$n$ solutions of Legendre's equation are $e^{\pm(n+1/2)u}$. The ratio therefore falls as $e^{-(2n+1)u}$. A logarithm is a superposition of such simple poles along its cut, and integrating the exponential along the cut supplies a further factor of order $1/n$. With $\rho=e^{\operatorname{Re}u}$, the error envelope is

$$
\text{error}\sim\frac{\rho^{-2n}}n,\qquad
\rho+\frac1\rho=|y-1|+|y+1|=\frac{2(s+\varepsilon)}{\sqrt{s^2+\varepsilon^2}} .
$$

The first equality for $\rho$ is the equation of an ellipse with foci $\pm1$. For $\varepsilon\ll s$ it reads $\cosh(\ln\rho)\simeq1+\varepsilon/s$, so $\ln\rho\simeq\sqrt{2\varepsilon/s}$. The number of nodes needed to suppress the exponential grows as $\sqrt{s/\varepsilon}$. Exchanging $\varepsilon$ and $s$ leaves $\rho$ unchanged, so poles far above $s$ are slow too. The asymptotic form requires $n\ln\rho\gg1$.

An integral with a closed form shows the rate in numbers. For $\sum_jc_j\ln(\omega+ia_j)$ with $a/s=(\varepsilon/s,\,3,\,1+\varepsilon/s,\,2)$ and $c=(1,1,-1,-1)$, both $\sum_jc_j$ and $\sum_jc_ja_j$ vanish, and the integral over the half-line is $-i\sum_jc_ja_j\ln a_j$. After the prefactor $1/(2n+1)$ is divided out, the logarithm of the error falls per node by 0.622 for $\varepsilon/s=0.05$, measured between 16 and 32 nodes. For $\varepsilon/s=0.01$ it falls by 0.282, measured between 32 and 56 nodes. The values of $2\ln\rho$ are 0.622 and 0.282.

## A 2×2 cluster on the square lattice

Number the sites 1 to 4 at $(0,0)$, $(1,0)$, $(0,1)$ and $(1,1)$. The bonds that leave the cluster give

$$
V_{12}=V_{34}=-te^{-2ik_x},\qquad V_{13}=V_{24}=-te^{-2ik_y},
$$

plus Hermitian conjugates. A staggered field $+\sigma hs_i$ in the cluster, with $\sigma=\pm1$ and $s=(1,-1,-1,1)$, adds $-\sigma hs_i$ to the diagonal of $V$. The reduced zone is sampled at the centres of a $12\times12$ grid, 144 points. The cluster is diagonalized in full, and amplitudes that vanish to rounding are dropped.

At $U=0$ the self-energy is zero whatever the cluster fields, so (1) must return the free lattice. With $\mu=-0.3t$ and $h=0.4t$, both (1) and the sum over occupied band states on the same grid give $-1.3471430t$ per site. The digits test (1); they are not converged in $\mathbf k$.

**Insulator.** For $U=8t$ and $\mu=U/2=4t$, a one-dimensional search over $0.02t<h<0.8t$ finds a minimum of $\Omega$ at $h=0.1955t$. There $\Omega'=-17.82153t$, or $-4.45538t$ per site. The pole sums lower this by $0.03753t$, giving $\Omega=-4.49291t$ per site. At $h=0$ the value is $-4.44441t$, so the antiferromagnetic solution lies lower by $0.0485t$ per site. The field is not applied to the lattice; its nonzero stationary value signals antiferromagnetic order within this approximation.

**Metal.** Keep $U=8t$, set $h=0$ and let the cluster hold two electrons. Its lowest energies for one, two and three electrons place the removal threshold at $-1.20775t$ and the addition threshold at $0.88320t$. Their midpoint is $\mu=-0.16228t$. Then $\Omega'/4=-0.72080t$, the pole sums contribute $-0.24151t$, and $\Omega=-0.96231t$ per site on this grid; a finer grid changes it by about $10^{-3}t$, as shown below. The number of negative lattice poles varies between 3 and 5 per spin over the zone, so bands cross zero. No uniform shift of the cluster levels was optimized here; this is a value of the functional, not a fully stationary solution.

## Accuracy and cost

The integral (6) was evaluated with $s=3t$, obtaining $G'(i\omega)$ from linear solves with the many-body Hamiltonian. Its absolute errors per site, relative to (1) on the same $\mathbf k$ grid, are:

| Nodes | Insulator, $t$ | Metal, $t$ |
|---:|---:|---:|
| 4 | $2.3\times10^{-4}$ | $1.9\times10^{-4}$ |
| 8 | $1.5\times10^{-7}$ | $7.7\times10^{-5}$ |
| 16 | $2.2\times10^{-13}$ | $7.8\times10^{-6}$ |
| 32 | $8.9\times10^{-14}$ | $2.4\times10^{-8}$ |
| 64 | $1.3\times10^{-13}$ | $1.9\times10^{-12}$ |

On this $\mathbf k$ grid the lattice pole nearest zero lies at $2.86t$ in the insulator, close to $s$, and at $0.027t$ in the metal. The metal's distance is a property of the grid: its bands cross zero, so a finer grid can place a pole much closer to zero and make the frequency integral converge more slowly than in the table. For the metal, $\varepsilon/s=0.0091$ gives $2\ln\rho=0.27$. Including the factor $1/n$, the logarithm of the error should fall by about 0.29 per node between 32 and 64 nodes; the table gives 0.30. The closeness is partly fortuitous: the singularities at $\pm i\varepsilon$ give complex-conjugate exponentials, so the error oscillates within its envelope, and the 64-node error is within a factor of four of the $5.5\times10^{-13}t$ found at 128 nodes, where the error has stopped following the envelope. At 256 nodes the errors are $3.6\times10^{-12}t$ and $2.3\times10^{-12}t$, no better than at 64. The source of this floor was not isolated.

The trace term matters whenever the cluster levels are shifted uniformly. With a shift of $0.3t$, $h=0.2t$ and $\mu=4t$, $\operatorname{tr}V=-1.2t$ per spin, so the term contributes $2(-1.2t/2)/4=-0.3t$ per site. With it included, 128 nodes and (1) both give $-4.49355589t$.

Neither route removes the error of the $\mathbf k$ grid. Going from 144 to 576 points changes the metal by $9.2\times10^{-4}t$ per site, twelve times its frequency error at 8 nodes. The insulator shows no change in double precision. The difference has a reason: with a gap, the sum of occupied eigenvalues is a smooth periodic function of $\mathbf k$, for which a uniform grid converges exponentially. Where bands cross zero, $\min(\omega_m,0)$ has kinks.

For each $\mathbf k$ and spin, diagonalizing (2) costs of order $M^3$ operations, and the determinants cost of order $nL^3$. The integral also needs $G'(i\omega)$ at $n$ frequencies, shared by all $\mathbf k$. The insulator has $M=32$, so $M^3=32768$, against $nL^3=1024$ for 16 nodes. The times, each the best of three runs, for both spins and all 144 points and without the initial cluster diagonalization, were 34.9 ms for the poles and 10.7, 35.0 and 132.3 ms for 16, 64 and 256 nodes. Operation counts alone thus do not predict the ratio of times, which belongs to this implementation and machine.

In this insulator, then, integration with 16 nodes reaches rounding accuracy in about a third of the time. The pole formula has a different advantage: it needs no choice of $s$ or $n$, and its accuracy does not deteriorate when a lattice pole approaches zero. Its burden is $M$, which grows rapidly with cluster size if every excitation is kept.
